# Why 2p, 3d and 4f are compact: the missing inner node: test program

```python
"""Why the first shell of each symmetry (2p, 3d, 4f) is compact.

Result under test: orthogonality to core shells of the same l gives an orbital
an outermost node, which acts as a hard wall for its outer lobe.  The ratio of
outer-lobe mean radii (higher l / lower l) is B*G, where
  B = barrier factor: higher l against lower l, both at the lower-l wall,
  G = wall factor: higher l at its own wall against the lower-l wall.
2p, 3d and 4f have no wall, so G is well below 1; for 3p it is nearer 1.
Atomic units: r in bohr (a0), energies in hartree; u(r) = r R(r).
An orbital is labelled (l, k), k being its number of radial nodes.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.interpolate import CubicSpline
from scipy.linalg import eigh, solve
from scipy.optimize import brentq
from scipy.special import eval_legendre, gammainc, gammaincc, roots_jacobi


class Mesh:
    """Legendre-Lobatto mesh on [0, box], dense near the origin."""

    def __init__(self, order, scale, box):
        inner = roots_jacobi(order - 1, 1, 1)[0]
        x = np.concatenate(([-1.0], inner, [1.0]))
        p = eval_legendre(order, x)
        w = 2 / (order * (order + 1) * p**2)
        gap = x[:, None] - x[None, :]
        np.fill_diagonal(gap, 1.0)
        deriv = p[:, None] / p[None, :] / gap
        np.fill_diagonal(deriv, 0.0)
        deriv[0, 0] = -order * (order + 1) / 4
        deriv[-1, -1] = order * (order + 1) / 4
        a = 2 * scale / box
        jac = scale * (2 + a) / (1 - x + a)**2
        self.box = box
        self.r = (scale * (1 + x) / (1 - x + a))[1:-1]
        self.root = np.sqrt(w * jac)[1:-1]
        self.stiff = ((deriv.T * (w / jac)) @ deriv)[1:-1, 1:-1]
        self.kinetic = 0.5 * self.stiff / np.outer(self.root, self.root)

    def states(self, field, l, count, wall=0.0):
        """Lowest states with u(wall) = 0; columns are root*u."""
        r = self.r + wall
        h = self.kinetic + np.diag(field(r) + l * (l + 1) / (2 * r**2))
        return eigh(h, subset_by_index=[0, count - 1])

    def mean_radius(self, vector, wall=0.0):
        return float(np.sum(vector**2 * (self.r + wall)))

    def hartree(self, radial_density, charge):
        """Electrostatic potential of a radial density, by Poisson."""
        rhs = self.root**2 * radial_density / self.r
        u = solve(self.stiff, rhs) + charge * self.r / self.box
        return u / self.r

    def outer_node(self, vector):
        u = vector / self.root
        big = np.where(np.abs(u) > 1e-3 * np.max(np.abs(u)))[0]
        flips = np.where(u[big][1:] * u[big][:-1] < 0)[0]
        if len(flips) == 0:
            return 0.0
        i = flips[-1]
        return brentq(CubicSpline(self.r, u),
                      self.r[big[i]], self.r[big[i + 1]])


def cloud_potential(r, n, zeta):
    """Potential of one electron with radial density ~ r^(2n) exp(-2 zeta r)."""
    t = 2 * zeta * r
    return gammainc(2 * n + 1, t) / r + zeta / n * gammaincc(2 * n, t)


def model_field(net_charge, shells):
    nuclear = net_charge + sum(number for _, number, _ in shells)

    def field(r):
        v = -nuclear / r
        for n, number, zeta in shells:
            v = v + number * cloud_potential(r, n, zeta)
        return v
    return field


def split(mesh, field, low, high):
    """Split the size ratio of two orbitals into barrier and wall factors."""
    orbitals = []
    for l, k in (low, high):
        energy, vec = mesh.states(field, l, k + 1)
        wall = mesh.outer_node(vec[:, k])
        lobe_energy, lobe = mesh.states(field, l, 1, wall)
        # the outer lobe is the ground state behind the wall
        assert abs(lobe_energy[0] / energy[k] - 1) < 2e-4
        orbitals.append((mesh.mean_radius(vec[:, k]), wall, lobe[:, 0],
                         mesh.mean_radius(lobe[:, 0], wall)))
    (full1, wall1, lobe1, r1), (full2, wall2, _, r2) = orbitals
    moved = mesh.states(field, high[0], 1, wall1)[1][:, 0]
    r_moved = mesh.mean_radius(moved, wall1)
    # a higher barrier shifts the density outward at every radius
    seen = np.abs(lobe1 / mesh.root) > 1e-2 * np.max(np.abs(lobe1 / mesh.root))
    ratio = np.abs(moved[seen] / lobe1[seen])
    assert np.all(np.diff(ratio) > -1e-5 * np.max(ratio))
    assert r_moved > r1
    # a wall further out gives a larger orbital
    assert (r_moved - r2) * (wall1 - wall2) > -1e-9
    return dict(full1=full1, full2=full2, wall1=wall1, wall2=wall2,
                r1=r1, r2=r2, moved=r_moved, B=r_moved / r1, G=r2 / r_moved)


def report(title, a, b, s):
    print(f"{title}: <r> {a} {s['full1']:.4f}, {b} {s['full2']:.4f} a0,"
          f" ratio {s['full2'] / s['full1']:.3f}")
    print(f"  walls {a} {s['wall1']:.4f}, {b} {s['wall2']:.4f} a0;"
          f" lobe <r> {s['r1']:.4f}, {s['r2']:.4f} a0")
    print(f"  {b} at {a} wall: <r> {s['moved']:.4f} a0;"
          f" B {s['B']:.3f}, G {s['G']:.3f}")


ER_CHARGE = 68
ER_SHELLS = {0: [2] * 6, 1: [6] * 4, 2: [10] * 2, 3: [12]}


def erbium(mesh):
    """Self-consistent local-exchange field of neutral Er with -1/r tail."""
    r = mesh.r
    x = r * ER_CHARGE**(1 / 3) / 0.885
    pot = -(1 + (ER_CHARGE - 1) / (1 + 0.536 * x)**2) / r
    for cycle in range(300):
        density = np.zeros_like(r)
        radii, energies = {}, {}
        for l, occupations in ER_SHELLS.items():
            e, vec = mesh.states(lambda _: pot, l, len(occupations))
            for k, number in enumerate(occupations):
                density += number * (vec[:, k] / mesh.root)**2
                name = f"{k + l + 1}{'spdf'[l]}"
                radii[name] = mesh.mean_radius(vec[:, k])
                energies[name] = e[k]
        exchange = -(3 * density / (4 * np.pi * r**2) / np.pi)**(1 / 3)
        new = -ER_CHARGE / r + mesh.hartree(density, ER_CHARGE) + exchange
        new = np.minimum(new, -1 / r)
        if np.max(np.abs(r * (new - pot))) < 1e-5:
            break
        pot = pot + 0.3 * (new - pot)
    else:
        raise AssertionError("Er field did not converge")
    spline = CubicSpline(np.log(r), r * pot)

    def field(s):
        return spline(np.log(np.clip(s, r[0], r[-1]))) / s
    return field, radii, energies


mesh = Mesh(150, 1.0, 80.0)


def coulomb(r):
    return -1 / r


# Coulomb radii: diagonalization against the closed formula
for l in range(4):
    vectors = mesh.states(coulomb, l, 4 - l)[1]
    for k in range(4 - l):
        n = k + l + 1
        formula = (3 * n**2 - l * (l + 1)) / 2
        assert abs(mesh.mean_radius(vectors[:, k]) / formula - 1) < 1e-4

# Cloud potential: closed form against the Poisson equation
for n, zeta in ((1, 6.0), (2, 5.0), (3, 3.5)):
    shape = mesh.r**(2 * n) * np.exp(-2 * zeta * mesh.r)
    shape = shape / np.sum(mesh.root**2 * shape)
    difference = mesh.hartree(shape, 1) - cloud_potential(mesh.r, n, zeta)
    assert np.max(np.abs(difference)) < 1e-5

h2 = split(mesh, coulomb, (0, 1), (1, 0))
h3 = split(mesh, coulomb, (0, 2), (1, 1))
assert h2["full2"] < h2["full1"] and h3["full2"] < h3["full1"]
assert h2["G"] < h3["G"]
print("Coulomb field, nuclear charge 1")
report("n=2", "2s", "2p", h2)
report("n=3", "3s", "3p", h3)

NET = 4
CORES = {"A": [(1, 2, 6.0)],
         "B": [(1, 2, 14.0), (2, 8, 5.0)],
         "C": [(1, 2, 22.0), (2, 8, 9.0), (3, 8, 3.5)]}
fields = {name: model_field(NET, core) for name, core in CORES.items()}
print(f"Model fields, net outer charge {NET} e")
for name, core in CORES.items():
    text = "; ".join(f"n={n}: {m} el., {z} /a0" for n, m, z in core)
    print(f"  core {name}: {text}")

m2 = split(mesh, fields["A"], (0, 1), (1, 0))
m3 = split(mesh, fields["B"], (0, 2), (1, 1))
m3d = split(mesh, fields["C"], (1, 1), (2, 0))
r4s = mesh.mean_radius(mesh.states(fields["C"], 0, 4)[1][:, 3])
core_s = mesh.mean_radius(mesh.states(fields["B"], 0, 2)[1][:, 1])
core_p = mesh.mean_radius(mesh.states(fields["B"], 1, 1)[1][:, 0])
assert abs(m2["full2"] / m2["full1"] - 1) < 0.15
assert m3["full2"] > m3["full1"]
assert m2["G"] < 0.9 and m3["G"] > m2["G"] + 0.05
assert m2["moved"] > m2["r1"] > 0
assert m3d["G"] < 0.9 and m3d["full2"] < 0.8 * r4s
report("A", "2s", "2p", m2)
report("B", "3s", "3p", m3)
print(f"  core shells in B: <r> 2s {core_s:.4f}, 2p {core_p:.4f} a0")
report("C", "3p", "3d", m3d)
print(f"  4s in C: <r> {r4s:.4f} a0; 3d/4s {m3d['full2'] / r4s:.3f}")

er_field, er_r, er_e = erbium(mesh)
second_r = erbium(Mesh(130, 0.7, 80.0))[1]
assert all(abs(second_r[name] / er_r[name] - 1) < 2e-3
           for name in ("2p", "3d", "4d", "4f", "5p"))
e3d = split(mesh, er_field, (1, 1), (2, 0))
e4d = split(mesh, er_field, (1, 2), (2, 1))
e4f = split(mesh, er_field, (2, 1), (3, 0))
assert e3d["G"] < e4d["G"] and e4f["G"] < e4d["G"]
assert er_r["4f"] < 0.7 * er_r["5s"] and er_r["4f"] < 0.7 * er_r["5p"]
assert e4f["moved"] > 1.5 * er_r["4f"]
print("Er atom, nonrelativistic local exchange, <r> in a0")
for shell in "123456":
    row = [f"{name} {value:.4f}" for name, value in er_r.items()
           if name[0] == shell]
    print("  " + ", ".join(row))
report("Er", "3p", "3d", e3d)
report("Er", "4p", "4d", e4d)
report("Er", "4d", "4f", e4f)
moved_energy = mesh.states(er_field, 3, 1, e4f["wall1"])[0][0]
print(f"  4f energy {er_e['4f']:.4f} hartree;"
      f" at 4d wall {moved_energy:.4f} hartree")
print(f"  4f/5s {er_r['4f'] / er_r['5s']:.3f},"
      f" 4f/5p {er_r['4f'] / er_r['5p']:.3f}")
pm = physical_constants["Bohr radius"][0] * 1e12
print(f"Main radii in pm: A 2s {m2['full1'] * pm:.1f},"
      f" 2p {m2['full2'] * pm:.1f}; B 3s {m3['full1'] * pm:.1f},"
      f" 3p {m3['full2'] * pm:.1f}")
print(f"  C 3d {m3d['full2'] * pm:.1f}; Er 4f {er_r['4f'] * pm:.1f}")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Coulomb field, nuclear charge 1
n=2: <r> 2s 6.0000, 2p 5.0000 a0, ratio 0.833
  walls 2s 2.0000, 2p 0.0000 a0; lobe <r> 6.2857, 5.0000 a0
  2p at 2s wall: <r> 7.3658 a0; B 1.172, G 0.679
n=3: <r> 3s 13.5000, 3p 12.5000 a0, ratio 0.926
  walls 3s 7.0981, 3p 6.0000 a0; lobe <r> 14.7473, 13.6716 a0
  3p at 3s wall: <r> 15.3296 a0; B 1.039, G 0.892
Model fields, net outer charge 4 e
  core A: n=1: 2 el., 6.0 /a0
  core B: n=1: 2 el., 14.0 /a0; n=2: 8 el., 5.0 /a0
  core C: n=1: 2 el., 22.0 /a0; n=2: 8 el., 9.0 /a0; n=3: 8 el., 3.5 /a0
A: <r> 2s 1.3314, 2p 1.2315 a0, ratio 0.925
  walls 2s 0.4012, 2p 0.0000 a0; lobe <r> 1.3808, 1.2315 a0
  2p at 2s wall: <r> 1.6831 a0; B 1.219, G 0.732
B: <r> 3s 2.0301, 3p 2.2979 a0, ratio 1.132
  walls 3s 0.8130, 3p 0.8684 a0; lobe <r> 2.1335, 2.4335 a0
  3p at 3s wall: <r> 2.3447 a0; B 1.099, G 1.038
  core shells in B: <r> 2s 0.6468, 2p 0.6681 a0
C: <r> 3p 1.2338, 3d 1.7529 a0, ratio 1.421
  walls 3p 0.3979, 3d 0.0000 a0; lobe <r> 1.2806, 1.7529 a0
  3d at 3p wall: <r> 2.2946 a0; B 1.792, G 0.764
  4s in C: <r> 2.8289 a0; 3d/4s 0.620
Er atom, nonrelativistic local exchange, <r> in a0
  1s 0.0223
  2s 0.0946, 2p 0.0802
  3s 0.2427, 3p 0.2324, 3d 0.2051
  4s 0.5464, 4p 0.5575, 4d 0.5862, 4f 0.7870
  5s 1.3621, 5p 1.5532
  6s 4.8530
Er: <r> 3p 0.2324, 3d 0.2051 a0, ratio 0.882
  walls 3p 0.0984, 3d 0.0000 a0; lobe <r> 0.2487, 0.2051 a0
  3d at 3p wall: <r> 0.3090 a0; B 1.243, G 0.664
Er: <r> 4p 0.5575, 4d 0.5862 a0, ratio 1.051
  walls 4p 0.2765, 4d 0.2470 a0; lobe <r> 0.5978, 0.6227 a0
  4d at 4p wall: <r> 0.6984 a0; B 1.168, G 0.892
Er: <r> 4d 0.5862, 4f 0.7870 a0, ratio 1.343
  walls 4d 0.2470, 4f 0.0000 a0; lobe <r> 0.6227, 0.7870 a0
  4f at 4d wall: <r> 17.9832 a0; B 28.881, G 0.044
  4f energy -0.2663 hartree; at 4d wall -0.0313 hartree
  4f/5s 0.578, 4f/5p 0.507
Main radii in pm: A 2s 70.5, 2p 65.2; B 3s 107.4, 3p 121.6
  C 3d 92.8; Er 4f 41.6
ALL CHECKS PASSED
```
